# Energy-minimizing cleavage stress of N atomic gaps in series: test program

```python
"""
Result under test: N interplanar gaps in series between rigid grips, each with
energy per area C x^2/2 until it reaches 2*gamma (cleaved), have an
energy-minimizing peak stress 2*sqrt(gamma*C/N).
Symbols: C areal stiffness (Pa/m), gamma surface energy (J/m^2), x opening of
one gap, N number of gaps, M modulus for blocked lateral strain, d layer
spacing, h = N*d film thickness, K areal stiffness of a spring in series.
Global minima are found numerically by dividing the total opening among gaps.
"""
import numpy as np
from scipy import constants, ndimage, sparse
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse.linalg import spsolve

# ---------- example: dense organosilicate low-k film, rough values ----------
young, poisson = 10e9, 0.25
work = 3.0                       # 2*gamma, J/m^2
gamma = work / 2
spacing, thickness = 0.3e-9, 300e-9
residual_stress = 60e6           # in-plane, Pa
temperature = 378.0              # K
wafer_thickness, wafer_modulus = 775e-6, 166e9

# ---------- modulus for blocked lateral strain ----------
compliance = (np.eye(3) * (1 + poisson) - poisson * np.ones((3, 3))) / young
stiffness_matrix = np.linalg.inv(compliance)
modulus = young * (1 - poisson) / ((1 + poisson) * (1 - 2 * poisson))
assert abs(stiffness_matrix[2, 2] / modulus - 1) < 1e-10


def elastic_energy(strain):
    return 0.5 * strain @ stiffness_matrix @ strain


# in-plane residual stress does not alter the energy of normal stretching
prestrain = compliance @ np.array([residual_stress, residual_stress, 0.0])
stretch = np.array([0.0, 0.0, 0.04])
added = elastic_energy(prestrain + stretch) - elastic_energy(prestrain)
assert abs(added / (0.5 * modulus * 0.04**2) - 1) < 1e-9

C = modulus / spacing
N = int(round(thickness / spacing))


def peak_formula(n, stiffness=C, surface=gamma):
    return 2 * np.sqrt(surface * stiffness / n)


x1 = 2 * np.sqrt(gamma / C)

# ---------- global minimum over all divisions of the opening ----------
step = 0.002e-9
grid = np.arange(2001) * step


def share_opening(energy_a, energy_b):
    """Lowest summed energy of two parts in series at each total opening."""
    size = len(energy_a)
    best = np.full(size, np.inf)
    for i in range(size):
        best[i:] = np.minimum(best[i:], energy_a[i] + energy_b[:size - i])
    return best


def peak_slope(energy):
    return np.max(np.diff(energy)) / step


def chain_energies(gap_energy, doublings):
    energies = {1: gap_energy}
    for k in range(doublings):
        energies[2**(k + 1)] = share_opening(energies[2**k], energies[2**k])
    return energies


# tolerance 3 %: one grid step is up to 4 % of a gap opening at the peak,
# and the slope is uncertain by half a step
chains = chain_energies(np.minimum(0.5 * C * grid**2, work), 6)
numeric_peak = {n: peak_slope(e) for n, e in chains.items()}
for n, value in numeric_peak.items():
    assert abs(value / peak_formula(n) - 1) < 0.03, (n, value)
sizes = np.array(list(numeric_peak))
exponent = np.polyfit(np.log(sizes), np.log(list(numeric_peak.values())), 1)[0]
assert abs(exponent + 0.5) < 0.02

other_C, other_gamma = 2.5 * C, 0.8 * gamma
other = chain_energies(np.minimum(0.5 * other_C * grid**2, 2 * other_gamma), 4)
assert abs(peak_slope(other[16]) / peak_formula(16, other_C, other_gamma) - 1) < 0.03

# ---------- unbreakable spring in series with 16 gaps ----------
K = C / 20
with_spring = share_opening(chains[16], 0.5 * K * grid**2)
spring_formula = 2 * np.sqrt(gamma / (16 / C + 1 / K))
assert abs(peak_slope(with_spring) / spring_formula - 1) < 0.03

# ---------- flawless chain loaded slowly: local stability ----------
rng = np.random.default_rng(4)


def slow_loading_peak(n):
    gaps, peak = np.zeros(n), 0.0
    for mean_opening in np.linspace(0, 1.1, 300) * x1:
        gaps += 0.005 * x1 * rng.standard_normal(n)
        gaps += mean_opening - gaps.mean()
        for _ in range(20):
            force = np.where(gaps < x1, C * gaps, 0.0)
            gaps -= 0.5 * (force - force.mean()) / C
        peak = max(peak, force.mean())
    return peak


slow_peaks = {n: slow_loading_peak(n) for n in (4, 16, 64)}
for value in slow_peaks.values():      # small kicks trigger failure early
    assert abs(value / peak_formula(1) - 1) < 0.04


# ---------- lowest pass from uniform to cleaved state, three gaps ----------
def barrier_formula(n):
    """Barrier at the energy crossing, in units of 2*gamma."""
    return (np.sqrt(n) - 1) / (np.sqrt(n) + 1)


def reduced_gap(x):
    return np.where(x < 1, x**2, 1.0)


axis = np.arange(-0.7, 2.4, 0.005)
first, second = np.meshgrid(axis, axis, indexing="ij")
total = np.sqrt(3)
surface = (reduced_gap(first) + reduced_gap(second)
           + reduced_gap(total - first - second))
i_uniform = np.argmin(abs(axis - total / 3))
i_open, i_zero = np.argmin(abs(axis - total)), np.argmin(abs(axis))
low, high = 1.01, 2.0
for _ in range(14):
    level = 0.5 * (low + high)
    basins, _count = ndimage.label(surface <= level)
    if basins[i_uniform, i_uniform] == basins[i_open, i_zero]:
        high = level
    else:
        low = level
pass_height = high - 1
assert abs(pass_height - barrier_formula(3)) < 0.015   # grid step at a cusp


# ---------- cracked lattice strip between rigid grips ----------
def cracked_strip(n, columns, crack, lateral=1.0):
    """Energy and tip-gap opening for unit stiffness and unit total opening."""
    node = np.arange((n + 1) * columns).reshape(n + 1, columns)
    vertical = np.ones((n, columns))
    vertical[n // 2, :crack] = 0.0
    start = np.concatenate([node[:-1].ravel(), node[:, :-1].ravel()])
    end = np.concatenate([node[1:].ravel(), node[:, 1:].ravel()])
    springs = np.concatenate([vertical.ravel(),
                              np.full((n + 1) * (columns - 1), lateral)])
    count = len(start)
    rows = np.arange(count)
    difference = sparse.csr_matrix(
        (np.concatenate([-np.ones(count), np.ones(count)]),
         (np.concatenate([rows, rows]), np.concatenate([start, end]))),
        shape=(count, node.size))
    matrix = (difference.T @ sparse.diags(springs) @ difference).tocsr()
    w = np.zeros(node.size)
    w[node[-1]] = 1.0
    free = node[1:-1].ravel()
    load = -(matrix @ w)[free]
    w[free] = spsolve(matrix[free][:, free].tocsc(), load)
    energy = 0.5 * w @ (matrix @ w)
    tip = w[node[n // 2 + 1, crack]] - w[node[n // 2, crack]]
    return energy, tip


def release_and_tip(n, crack, lateral=1.0):
    before, tip = cracked_strip(n, 6 * n, crack, lateral)
    after, _ = cracked_strip(n, 6 * n, crack + 1, lateral)
    return before - after, tip


overload = {}
for n in (15, 31, 61):
    release, tip = release_and_tip(n, 3 * n)
    assert abs(release * 2 * n - 1) < 1e-3
    overload[n] = 1 / (np.sqrt(n) * tip)
soft_release, _ = release_and_tip(31, 93, lateral=0.4)
assert abs(soft_release * 62 - 1) < 1e-3
assert 1 < overload[61] < 2 and abs(overload[61] / overload[15] - 1) < 0.05
short = {c: release_and_tip(31, c)[0] * 62 for c in (3, 7, 15, 31)}
assert short[3] < short[7] < short[15] and short[31] > 0.95

# ---------- smooth gap law ----------
length = np.sqrt(work / C)


def smooth_energy(x):
    return work * (1 - (1 + x / length) * np.exp(-x / length))


def smooth_stress(x):
    return C * x * np.exp(-x / length)


def smooth_peak(n):
    def excess(opening):
        def one_open(a):
            return smooth_energy(a) + (n - 1) * smooth_energy((opening - a) / (n - 1))
        best = minimize_scalar(one_open, bounds=(opening / 2, opening),
                               method="bounded", options={"xatol": 1e-15})
        return n * smooth_energy(opening / n) - best.fun
    guess = np.sqrt(n) * x1
    return smooth_stress(brentq(excess, 0.8 * guess, 1.5 * guess) / n)


def smooth_factor(n):
    return 1 - (2 * np.sqrt(2) / 3) / np.sqrt(n)


smooth_ratio = smooth_peak(N) / peak_formula(N)
assert abs(smooth_ratio - smooth_factor(N)) < 1 / N
smooth_chain = chain_energies(smooth_energy(grid), 6)[64]
assert abs(peak_slope(smooth_chain) / (peak_formula(64) * smooth_factor(64)) - 1) < 0.03
smooth_strength = np.max(smooth_stress(np.linspace(0, 5 * length, 50001)))
assert abs(smooth_strength / (C * length / np.e) - 1) < 1e-6

# ---------- example and neglected effects ----------
peak = peak_formula(N)
assert abs(peak / (2 * np.sqrt(gamma * modulus / thickness)) - 1) < 1e-10
film_compliance = thickness / modulus
wafer_compliance = wafer_thickness / wafer_modulus


def wafer_peak(film_thickness):
    return 2 * np.sqrt(gamma / (film_thickness / modulus + wafer_compliance))


thermal_opening = np.sqrt(constants.k * temperature / (C * spacing**2))

print(f"Young modulus                       {young/1e9:.1f} GPa")
print(f"Poisson ratio                       {poisson:.2f}")
print(f"Modulus M, lateral strain blocked   {modulus/1e9:.2f} GPa")
print(f"Fracture energy 2 gamma             {work:.2f} J/m^2")
print(f"Surface energy gamma                {gamma:.2f} J/m^2")
print(f"Layer spacing d                     {spacing*1e9:.2f} nm")
print(f"Film thickness h                    {thickness*1e9:.0f} nm")
print(f"Number of gaps N                    {N}")
print(f"Areal stiffness C                   {C/1e18:.2f} GPa/nm")
print(f"Cleavage opening x1 of one gap      {x1*1e9:.4f} nm")
print(f"x1 / d (strain of one gap)          {x1/spacing:.3f}")
print(f"Harmonic single-gap strength        {peak_formula(1)/1e9:.3f} GPa")
print(f"Total opening at crossing           {np.sqrt(N)*x1*1e9:.3f} nm")
print(f"Energy-minimizing peak stress       {peak/1e9:.4f} GPa = {peak/1e6:.1f} MPa")
print(f"Film strain at the peak             {100*peak/modulus:.2f} %")
for h in (30e-9, 3000e-9):
    print(f"Peak stress for h = {h*1e9:4.0f} nm         {peak_formula(h/spacing)/1e9:.4f} GPa")
for n in (1, 4, 16, 64):
    print(f"N={n:2d} peak: minimized, formula       "
          f"{numeric_peak[n]/1e9:.3f}, {peak_formula(n)/1e9:.3f} GPa")
print(f"Fitted exponent of N, N = 1 to 64   {exponent:.4f}")
for n, value in slow_peaks.items():
    print(f"Slowly loaded flawless chain, N={n:2d}  {value/1e9:.3f} GPa")
print(f"Series spring K=C/20, N=16: minimized, formula "
      f"{peak_slope(with_spring)/1e9:.3f}, {spring_formula/1e9:.3f} GPa")
print(f"Barrier/(2 gamma), N=3: search, formula {pass_height:.3f}, {barrier_formula(3):.3f}")
print(f"Barrier at crossing, example film   {work*barrier_formula(N):.3f} J/m^2")
for n, value in overload.items():
    print(f"Lattice crack advance / threshold, N={n} {value:.3f} (stress ratio)")
for c, value in short.items():
    print(f"Edge crack length/strip height {c/31:.2f}: release/long-crack release {value:.3f}")
print(f"Smooth law: length l                {length*1e9:.4f} nm")
print(f"Smooth law: single-gap strength     {smooth_strength/1e9:.3f} GPa")
print(f"Smooth/harmonic peak, example film  {smooth_ratio:.4f}, first order {smooth_factor(N):.4f}")
print(f"Smooth-law peak, example film       {smooth_peak(N)/1e9:.4f} GPa")
print(f"Thermal rms gap opening, area d^2   {thermal_opening*1e9:.4f} nm at {temperature:.0f} K")
print(f"Peak stress with 2 gamma halved     {peak_formula(N, C, gamma/2)/1e9:.4f} GPa")
print(f"Wafer thickness, modulus            {wafer_thickness*1e6:.0f} um, {wafer_modulus/1e9:.0f} GPa")
print(f"Wafer/film compliance ratio         {wafer_compliance/film_compliance:.1f}")
for h in (30e-9, 300e-9, 3000e-9):
    print(f"Threshold with wafer, h = {h*1e9:4.0f} nm   {wafer_peak(h)/1e6:.2f} MPa")
print(f"Rigid-grip / with-wafer threshold   {peak/wafer_peak(thickness):.2f}")
print("PASS")
```

Running it gives:

```
Young modulus                       10.0 GPa
Poisson ratio                       0.25
Modulus M, lateral strain blocked   12.00 GPa
Fracture energy 2 gamma             3.00 J/m^2
Surface energy gamma                1.50 J/m^2
Layer spacing d                     0.30 nm
Film thickness h                    300 nm
Number of gaps N                    1000
Areal stiffness C                   40.00 GPa/nm
Cleavage opening x1 of one gap      0.3873 nm
x1 / d (strain of one gap)          1.291
Harmonic single-gap strength        15.492 GPa
Total opening at crossing           12.247 nm
Energy-minimizing peak stress       0.4899 GPa = 489.9 MPa
Film strain at the peak             4.08 %
Peak stress for h =   30 nm         1.5492 GPa
Peak stress for h = 3000 nm         0.1549 GPa
N= 1 peak: minimized, formula       15.400, 15.492 GPa
N= 4 peak: minimized, formula       7.720, 7.746 GPa
N=16 peak: minimized, formula       3.880, 3.873 GPa
N=64 peak: minimized, formula       1.960, 1.936 GPa
Fitted exponent of N, N = 1 to 64   -0.4958
Slowly loaded flawless chain, N= 4  15.388 GPa
Slowly loaded flawless chain, N=16  15.331 GPa
Slowly loaded flawless chain, N=64  15.274 GPa
Series spring K=C/20, N=16: minimized, formula 2.594, 2.582 GPa
Barrier/(2 gamma), N=3: search, formula 0.268, 0.268
Barrier at crossing, example film   2.816 J/m^2
Lattice crack advance / threshold, N=15 1.514 (stress ratio)
Lattice crack advance / threshold, N=31 1.534 (stress ratio)
Lattice crack advance / threshold, N=61 1.544 (stress ratio)
Edge crack length/strip height 0.10: release/long-crack release 0.372
Edge crack length/strip height 0.23: release/long-crack release 0.661
Edge crack length/strip height 0.48: release/long-crack release 0.922
Edge crack length/strip height 1.00: release/long-crack release 0.997
Smooth law: length l                0.2739 nm
Smooth law: single-gap strength     4.030 GPa
Smooth/harmonic peak, example film  0.9701, first order 0.9702
Smooth-law peak, example film       0.4753 GPa
Thermal rms gap opening, area d^2   0.0381 nm at 378 K
Peak stress with 2 gamma halved     0.3464 GPa
Wafer thickness, modulus            775 um, 166 GPa
Wafer/film compliance ratio         186.7
Threshold with wafer, h =   30 nm   35.84 MPa
Threshold with wafer, h =  300 nm   35.75 MPa
Threshold with wafer, h = 3000 nm   34.93 MPa
Rigid-grip / with-wafer threshold   13.70
PASS
```
